# Correcting twist-sampled quantum Monte Carlo energies with Hartree-Fock control variates: a numerical check

```python
# RESULT UNDER TEST: with twists drawn at random, the control-variate estimate
#     Y = mean(y) - b * (mean(x) - X)
# has variance (tau^2 + s^2)/n instead of (Var E + s^2)/n.
#   y: quantum Monte Carlo energy at a twist     x: Hartree-Fock energy there
#   X: dense-mesh mean of x                      b: regression slope of y on x
#   tau^2: twist variance left after regression  s^2: Monte Carlo noise variance
#   n: number of twists
# Test bed: 14-electron unpolarised electron gas, variational Monte Carlo with a
# Slater-Jastrow function. Internal units are hartree and bohr; energies are
# reported in eV per electron.
from itertools import permutations, product
import numpy as np
from scipy import constants as sc
from scipy.integrate import dblquad
from scipy.special import erfc

rng = np.random.default_rng(20)
HA = sc.value('Hartree energy in eV')
BOHR_NM = sc.value('Bohr radius') * 1e9
N, NS, RS = 14, 7, 4.0                      # electrons, per spin, density radius
VOL = N * 4 * np.pi / 3 * RS**3
L = VOL**(1 / 3)
Q, HALF = 2 * np.pi / L, L / 2
WP = np.sqrt(3 / RS**3)                     # plasma frequency
EV = HA / N                                 # total hartree -> eV per electron

# Jastrow exponent J = -sum u(r); u has the right cusps and ends smoothly at L/2
A = 1 / WP
spin = np.arange(N) // NS
F = np.sqrt(A * np.where(spin[:, None] == spin[None, :], 2.0, 1.0))
edge = np.exp(-HALF / F)
C0 = A * (1 - edge) / HALF
C2 = A * (edge / (F * HALF) - (1 - edge) / HALF**2) / (2 * HALF)

# Ewald sum: nearest image in real space, a cube of vectors in reciprocal space
ALPHA, MMAX = 6.0 / L, 5
mx, my = np.arange(MMAX + 1), np.arange(-MMAX, MMAX + 1)
g2 = Q**2 * (mx[:, None, None]**2 + my[None, :, None]**2 + my[None, None, :]**2)
g2[0, MMAX, MMAX] = 1.0
EW = 2 * np.pi / VOL * np.exp(-g2 / (4 * ALPHA**2)) / g2
EW[1:] *= 2
EW[0, MMAX, MMAX] = 0.0
EW = EW.reshape(len(mx) * len(my), len(my))


def coulomb(r, s):
    """Periodic Coulomb energy; s holds pair distances, with L on the diagonal."""
    b, n = r.shape[:2]
    real = 0.5 * (erfc(ALPHA * s) / s).sum((1, 2))
    ex = np.exp(1j * Q * r[:, :, 0:1] * mx)
    ey = np.exp(1j * Q * r[:, :, 1:2] * my)
    ez = np.exp(1j * Q * r[:, :, 2:3] * my)
    xy = (ex[:, :, :, None] * ey[:, :, None, :]).reshape(b, n, -1)
    rho = np.matmul(xy.transpose(0, 2, 1), ez)
    recip = ((rho.real**2 + rho.imag**2) * EW).sum((1, 2))
    const = -np.pi * n**2 / (2 * ALPHA**2 * VOL) - n * ALPHA / np.sqrt(np.pi)
    return real + recip + const


def jastrow_sum(x, r, i):
    """Sum of u between electron i placed at x and all other electrons."""
    d = x[:, None] - r
    d -= L * np.rint(d / L)
    s = np.sqrt(np.einsum('bjd,bjd->bj', d, d))
    s[:, i] = L
    u = A * (1 - np.exp(-s / F[i])) / s - C0[i] - C2[i] * (s * s - HALF**2)
    return np.where(s < HALF, u, 0.0).sum(1)


def orbitals(r, k):
    pos = r.reshape(len(r), 2, NS, 3)
    phase = np.exp(1j * np.matmul(pos, k.transpose(0, 2, 1)[:, None]))
    return phase, np.linalg.inv(phase)


def local_terms(r, k, phase, inv, jastrow):
    """Local energy minus plane-wave kinetic energy, and two kinetic excesses."""
    d = r[:, :, None] - r[:, None]
    d -= L * np.rint(d / L)
    s = np.sqrt(np.einsum('bijd,bijd->bij', d, d))
    s[:, np.arange(N), np.arange(N)] = L
    pot = coulomb(r, s)
    if not jastrow:
        return np.stack([pot, 0 * pot, 0 * pot], 1)
    e, near = np.exp(-s / F), s < HALF
    du = np.where(near, A * (e / (F * s) - (1 - e) / s**2) - 2 * C2 * s, 0.0)
    lap = np.where(near, -A * e / (F * F * s) - 6 * C2, 0.0)
    grad = -np.einsum('bij,bijd->bid', du / s, d)
    m = phase * inv.transpose(0, 1, 3, 2)
    drift = -np.matmul(m.imag, k[:, None]).reshape(len(r), N, 3)
    square = (grad**2).sum((1, 2))
    kin = -0.5 * (-lap.sum((1, 2)) + square) - (grad * drift).sum((1, 2))
    return np.stack([kin + pot, kin, 0.5 * square], 1)


WARM, MEAS, GAP = 10, 8, 2                  # blocks, blocks, sweeps per block
accepted = []


def walk(k, jastrow):
    b = len(k)
    r = rng.random((b, N, 3)) * L
    phase, inv = orbitals(r, k)
    out = []
    for block in range(WARM + MEAS):
        for i in list(range(N)) * GAP:
            sp, e = divmod(i, NS)
            new = r[:, i] + RS * (2 * rng.random((b, 3)) - 1)
            row = np.exp(1j * np.einsum('bjd,bd->bj', k, new))
            p = np.matmul(row[:, None, :], inv[:, sp])[:, 0]
            ratio = p[:, e].copy()
            weight = np.abs(ratio)**2
            if jastrow:
                change = jastrow_sum(new, r, i) - jastrow_sum(r[:, i], r, i)
                weight = weight * np.exp(-2 * change)
            ok = rng.random(b) < weight
            r[ok, i] = new[ok]
            p[:, e] -= 1
            p *= (ok / np.where(ok, ratio, 1.0))[:, None]
            inv[:, sp] -= inv[:, sp, :, e][:, :, None] * p[:, None, :]
            if jastrow and block >= WARM:
                accepted.append(ok.mean())
        phase, inv = orbitals(r, k)
        if block >= WARM:
            out.append(local_terms(r, k, phase, inv, jastrow))
    return np.stack(out, 1) * EV


def vmc(k, jastrow=True, chunk=500):
    """One independent chain per entry of k; shape (chains, measurements, 3)."""
    return np.concatenate([walk(k[a:a + chunk], jastrow)
                           for a in range(0, len(k), chunk)])


def mean_err(v):
    return v.mean(), v.std(ddof=1) / np.sqrt(len(v))


# Madelung potential against a direct sum over neutral cubes
XI = 2 * coulomb(np.zeros((1, 1, 3)), np.full((1, 1, 1), L))[0]
cube = dblquad(lambda y, x: 1.5 / np.sqrt(x * x + y * y + 0.25),
               -0.5, 0.5, -0.5, 0.5)[0]
K = 20
ax = np.arange(-K, K + 1)
dist2 = (ax[:, None, None]**2 + ax[None, :, None]**2 + ax[None, None, :]**2).ravel()
direct = (1 / np.sqrt(dist2[dist2 > 0])).sum() - cube * (2 * K + 1)**2 - np.pi / 6
assert abs(direct - XI * L) < 2e-4          # finite cluster of cubes

# Occupied plane waves and Hartree-Fock energies (twist t in units of 2 pi / L)
CAND = np.array(list(product(range(-2, 3), repeat=3)))
PI, PJ = np.triu_indices(NS, 1)


def occupied(t):
    d = 2 * t @ CAND.T + (CAND**2).sum(1)
    return np.sort(np.argpartition(d, NS - 1, axis=1)[:, :NS], axis=1)


def hartree_fock(t, idx):
    """Kinetic part, and exchange plus Madelung part, in eV per electron."""
    sets = CAND[idx]
    kin = Q**2 * ((sets + t[:, None])**2).sum((1, 2))
    d2 = ((sets[:, PI] - sets[:, PJ])**2).sum(-1)
    exch = -2 / (np.pi * L) * (1 / d2).sum(1)
    return kin * EV, (exch + N * XI / 2) * EV


def mesh(m):                                # one octant of a (2m)^3 midpoint mesh
    g = (np.arange(m) + 0.5) / (2 * m)
    return np.array(np.meshgrid(g, g, g)).reshape(3, -1).T


book, reps = {}, []


def canonical(sets):
    """Label of a pattern, the same for all translated or rotated copies."""
    forms = []
    for perm in permutations(range(3)):
        for sign in product((1, -1), repeat=3):
            s = sets[:, list(perm)] * np.array(sign)
            s = s - s.min(0)
            forms.append(tuple(sorted((s @ np.array([49, 7, 1])).tolist())))
    return min(forms)


def classify(idx):
    uniq, back = np.unique(idx, axis=0, return_inverse=True)
    lab = []
    for row in uniq:
        key = canonical(CAND[row])
        if key not in book:
            book[key] = len(reps)
            reps.append(row)
        lab.append(book[key])
    return np.array(lab)[back.ravel()]


t_coarse, t_dense = mesh(20), mesh(40)
X_coarse = sum(hartree_fock(t_coarse, occupied(t_coarse))).mean()
idx_dense = occupied(t_dense)
kin_dense, ex_dense = hartree_fock(t_dense, idx_dense)
x_dense = kin_dense + ex_dense
X = x_dense.mean()
lab_dense = classify(idx_dense)

NT, WALK = 48, 40
t_run = rng.random((NT, 3)) - 0.5
idx_run = occupied(t_run)
lab_run = classify(idx_run)
kin_run, ex_run = hartree_fock(t_run, idx_run)
x_run = kin_run + ex_run
reps = np.array(reps)
frac = np.bincount(lab_dense, minlength=len(reps)) / len(lab_dense)

# Sampling the bare determinant must reproduce the exchange formula
ex_rep = hartree_fock(np.zeros((len(reps), 3)), reps)[1]
pair = [int(np.argmin(ex_rep)), int(np.argmax(ex_rep))]
bare = vmc(np.repeat(Q * CAND[reps[pair]], 400, axis=0), jastrow=False)
bare = bare[:, :, 0].mean(1).reshape(2, 400)
bare_stat = [mean_err(v) for v in bare]
for c, (m, e) in zip(pair, bare_stat):
    assert abs(m - ex_rep[c]) < 4.5 * e

# Reference surface: many short chains per occupation pattern, at zero twist
count = 60 + (2000 * frac).astype(int)
ref = vmc(np.repeat(Q * CAND[reps], count, axis=0))
parts = np.split(ref[:, :, 0].mean(1), np.cumsum(count)[:-1])
g_ref, g_err = np.array([mean_err(v) for v in parts]).T
surface = kin_dense + g_ref[lab_dense]
truth = surface.mean()
truth_err = np.sqrt((frac**2 * g_err**2).sum())

# The actual twist-sampled runs, with twisted wavevectors in the orbitals
k_run = Q * (CAND[idx_run] + t_run[:, None])
run = vmc(np.repeat(k_run, WALK, axis=0))
chains = run[:, :, 0].mean(1).reshape(NT, WALK)
y_run = kin_run + chains.mean(1)
s_run = chains.std(1, ddof=1) / np.sqrt(WALK)
noise = np.sqrt((s_run**2).mean())

both = np.concatenate([ref, run])
kin_gap, kin_gap_err = mean_err((both[:, :, 1] - both[:, :, 2]).mean(1))
assert abs(kin_gap) < 4.5 * kin_gap_err     # integration by parts
h = MEAS // 2
drift, drift_err = mean_err(both[:, h:, 0].mean(1) - both[:, :h, 0].mean(1))
assert abs(drift) < 4.5 * drift_err         # warm-up was long enough
z2 = ((y_run - kin_run - g_ref[lab_run])**2
      / (s_run**2 + g_err[lab_run]**2)).mean()
assert 0.4 < z2 < 1.9                       # energy offset depends on pattern only


def regress(x, y, target):
    """Fitted line read at target, its slope and its estimated variance."""
    n = x.shape[-1]
    xm, ym = x.mean(-1), y.mean(-1)
    dx, dy = x - xm[..., None], y - ym[..., None]
    sxx = (dx**2).sum(-1)
    b = (dx * dy).sum(-1) / sxx
    res2 = ((dy - b[..., None] * dx)**2).sum(-1) / (n - 2)
    return ym - b * (xm - target), b, res2 * (1 / n + (xm - target)**2 / sxx)


cv, slope, cv_var = regress(x_run, y_run, X)
raw, raw_err = mean_err(y_run)
assert abs(cv - truth) < 4.5 * np.sqrt(cv_var + truth_err**2)
assert abs(raw - truth) < 4.5 * np.sqrt(raw_err**2 + truth_err**2)

# Population moments of the reference surface and their predictions
dx, dE = x_dense - X, surface - truth
var_x, var_E = (dx**2).mean(), (dE**2).mean()
b_star = (dx * dE).mean() / var_x
resid = dE - b_star * dx
tau2 = (resid**2).mean()
rho = (dx * dE).mean() / np.sqrt(var_x * var_E)


def replicate(n, trials=20000):
    """Complete synthetic experiments drawn from the reference surface."""
    pick = rng.integers(len(surface), size=(trials, n))
    x = x_dense[pick]
    y = surface[pick] + noise * rng.standard_normal((trials, n))
    plain = y.mean(1)
    fixed = plain - b_star * (x.mean(1) - X)
    fit, b, var = regress(x, y, X)
    half = n // 2
    first = regress(x[:, :half], y[:, :half], X)[1]
    second = regress(x[:, half:], y[:, half:], X)[1]
    cross = plain - 0.5 * (second * (x[:, :half].mean(1) - X)
                           + first * (x[:, half:].mean(1) - X))
    return plain, fixed, fit, b, var, cross


plain, fixed, fit, b_fit, var_fit, cross = replicate(NT)
small = replicate(12)
pred_plain, pred_fixed = (var_E + noise**2) / NT, (tau2 + noise**2) / NT
assert abs(plain.var() / pred_plain - 1) < 0.05
assert abs(fixed.var() / pred_fixed - 1) < 0.05
# the normal-data factor is only a guide here, hence the wider tolerance
normal_factor = (NT - 2) / (NT - 3)
assert abs(fit.var() / (pred_fixed * normal_factor) - 1) < 0.15
assert abs(var_fit.mean() / fit.var() - 1) < 0.15
assert abs(b_fit.mean() - b_star) < 0.03
assert fit.var() < plain.var()
pred_bias = -(dx**2 * resid).mean() / (NT * var_x)
bias, bias_err = mean_err(fit - fixed)      # the fixed-slope estimate is unbiased
next_order = 2 * np.sqrt(tau2) / NT**2
assert abs(bias - pred_bias) < 0.2 * abs(pred_bias) + 4.5 * bias_err + next_order
cross_bias, cross_err = mean_err(cross - fixed)
assert abs(cross_bias) < 4.5 * cross_err

# Other control variates on the same surface
b_kin = np.cov(kin_dense, surface)[0, 1] / kin_dense.var(ddof=1)
left_kin = (dE - b_kin * (kin_dense - kin_dense.mean())).std()
design = np.stack([kin_dense - kin_dense.mean(), ex_dense - ex_dense.mean()], 1)
coef = np.linalg.lstsq(design, dE, rcond=None)[0]
left_two = (dE - design @ coef).std()

# Best number of production sweeps per chain for a given warm-up, with the number
# of separately warmed chains per twist held at WALK; fewer chains cost less overall
m0, m_used = WARM * GAP, MEAS * GAP
v = noise**2 * m_used
m_cv, m_plain = np.sqrt(v * m0 / tau2), np.sqrt(v * m0 / var_E)
trial_m = np.linspace(0.05, 400, 80000)
best = trial_m[np.argmin((tau2 + v / trial_m) * (trial_m + m0))]
assert abs(best - m_cv) < 0.02 * m_cv + 0.01

# Sizes of neglected effects
kf = (9 * np.pi / 4)**(1 / 3) / RS
bulk_hf = (0.3 * kf**2 - 3 * kf / (4 * np.pi)) * HA
fermi = kf**2 / 2 * HA
kT = sc.k * 300 / sc.e
thermal = np.pi**2 / 4 * kT**2 / fermi
core = 1.7                                  # rough empty-core radius, bohr
a_bcc = (8 * np.pi / 3)**(1 / 3) * RS
G = 2 * np.pi * np.sqrt(2) / a_bcc
v_ion = -4 * np.pi * (N / VOL) / G**2 * np.cos(G * core)
ion_shift = -12 * v_ion**2 / (G**2 / 2) * HA


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print(f'electrons {N}, r_s {RS} bohr, twists {NT}, chains per twist {WALK}')
show('cell edge', L * BOHR_NM, 'nm')
show('Madelung potential times L, Ewald', XI * L, '', 5)
show('Madelung potential times L, direct sum', direct, '', 5)
print(f'sweeps per chain: warm-up {m0}, production {m_used}')
show('acceptance', np.mean(accepted), '', 3)
print('energies below are per electron')
for c, (m, e) in zip(pair, bare_stat):
    print(f'exchange+Madelung: formula {ex_rep[c]:.4f}, sampled {m:.4f} +- {e:.4f} eV')
print(f'kinetic estimators, difference: {kin_gap*1e3:.2f} +- {kin_gap_err*1e3:.2f} meV')
print(f'late minus early energy: {drift*1e3:.2f} +- {drift_err*1e3:.2f} meV')
print(f'occupation patterns: {len(reps)}, largest zone share {frac.max():.3f}')
show('mean squared deviation from surface / variance', z2, '', 2)
show('HF mean X, 80^3 mesh', X, 'eV', 5)
show('HF mean shift, 80^3 minus 40^3 mesh', (X - X_coarse) * 1e3, 'meV', 3)
show('HF mean of the sampled twists', x_run.mean(), 'eV', 5)
show('fitted slope, 48 twists', slope, '', 3)
show('rms Monte Carlo noise per twist', noise * 1e3, 'meV', 2)
print(f'plain QMC mean: {raw:.4f} +- {raw_err:.4f} eV')
print(f'corrected QMC mean: {cv:.4f} +- {np.sqrt(cv_var):.4f} eV')
print(f'reference dense-mesh QMC mean: {truth:.4f} +- {truth_err:.4f} eV')
show('variance reduction estimated from the 48 twists', raw_err**2 / cv_var, '', 1)
print('-- population values from the reference surface, including its noise')
show('twist spread of HF energy', np.sqrt(var_x) * 1e3, 'meV', 2)
show('twist spread of QMC energy', np.sqrt(var_E) * 1e3, 'meV', 2)
show('best slope', b_star, '', 3)
show('correlation coefficient', rho, '', 4)
show('spread left, HF control', np.sqrt(tau2) * 1e3, 'meV', 2)
show('spread left, kinetic control', left_kin * 1e3, 'meV', 2)
show('spread left, kinetic and exchange controls', left_two * 1e3, 'meV', 2)
print(f'two-control slopes: kinetic {coef[0]:.3f}, exchange {coef[1]:.3f}')
show('rms noise of the surface', np.sqrt((frac * g_err**2).sum()) * 1e3, 'meV', 2)
print('-- 20000 synthetic experiments, 48 twists each')
print(f'plain error: {plain.std()*1e3:.3f}, formula {pred_plain**0.5*1e3:.3f} meV')
print(f'fixed-slope error: {fixed.std()*1e3:.3f}, '
      f'formula {pred_fixed**0.5*1e3:.3f} meV')
print(f'fitted-slope error: {fit.std()*1e3:.3f}, '
      f'mean estimate {var_fit.mean()**0.5*1e3:.3f} meV')
show('mean fitted slope', b_fit.mean(), '', 3)
print(f'fit bias: {bias*1e3:.4f} +- {bias_err*1e3:.4f}, '
      f'formula {pred_bias*1e3:.4f} meV')
print(f'cross-fit bias: {cross_bias*1e3:.4f} +- {cross_err*1e3:.4f} meV')
show('variance reduction, fitted slope, 48 twists', plain.var() / fit.var(), '', 2)
show('variance reduction, fitted slope, 12 twists',
     small[0].var() / small[2].var(), '', 2)
show('variance cost of fitting, 48 twists', fit.var() / fixed.var(), '', 3)
show('variance cost of fitting, 12 twists', small[2].var() / small[1].var(), '', 3)
print(f'best production sweeps per chain, chains per twist fixed: corrected {m_cv:.1f}, plain {m_plain:.1f}')
print('-- sizes of neglected effects')
show('HF twist mean minus bulk HF', (X - bulk_hf) * 1e3, 'meV', 1)
show('missing plasmon zero-point energy, order of magnitude only', WP / (2 * N) * HA * 1e3, 'meV', 1)
show('thermal energy at 300 K', thermal * 1e3, 'meV', 2)
show('second-order ion-lattice shift at k=0, twelve shortest G vectors only, core radius 1.7 bohr', ion_shift * 1e3, 'meV', 0)
print('no test failed')
```

Printed output:

```
electrons 14, r_s 4.0 bohr, twists 48, chains per twist 40
cell edge: 0.8224 nm
Madelung potential times L, Ewald: -2.83733
Madelung potential times L, direct sum: -2.83731
sweeps per chain: warm-up 20, production 16
acceptance: 0.551
energies below are per electron
exchange+Madelung: formula -3.6386, sampled -3.6491 +- 0.0179 eV
exchange+Madelung: formula -3.4993, sampled -3.4841 +- 0.0206 eV
kinetic estimators, difference: -1.55 +- 3.63 meV
late minus early energy: -1.97 +- 3.20 meV
occupation patterns: 4, largest zone share 0.445
mean squared deviation from surface / variance: 0.82
HF mean X, 80^3 mesh: -1.68642 eV
HF mean shift, 80^3 minus 40^3 mesh: 0.121 meV
HF mean of the sampled twists: -1.64968 eV
fitted slope, 48 twists: 0.842
rms Monte Carlo noise per twist: 17.21 meV
plain QMC mean: -2.1512 +- 0.0170 eV
corrected QMC mean: -2.1821 +- 0.0026 eV
reference dense-mesh QMC mean: -2.1798 +- 0.0023 eV
variance reduction estimated from the 48 twists: 41.3
-- population values from the reference surface, including its noise
twist spread of HF energy: 155.25 meV
twist spread of QMC energy: 133.78 meV
best slope: 0.859
correlation coefficient: 0.9963
spread left, HF control: 11.51 meV
spread left, kinetic control: 16.28 meV
spread left, kinetic and exchange controls: 2.67 meV
two-control slopes: kinetic 1.008, exchange 0.510
rms noise of the surface: 4.60 meV
-- 20000 synthetic experiments, 48 twists each
plain error: 19.445, formula 19.468 meV
fixed-slope error: 2.960, formula 2.988 meV
fitted-slope error: 3.003, mean estimate 3.022 meV
mean fitted slope: 0.858
fit bias: 0.1337 +- 0.0034, formula 0.1268 meV
cross-fit bias: 0.0049 +- 0.0048 meV
variance reduction, fitted slope, 48 twists: 41.94
variance reduction, fitted slope, 12 twists: 35.96
variance cost of fitting, 48 twists: 1.029
variance cost of fitting, 12 twists: 1.161
best production sweeps per chain, chains per twist fixed: corrected 26.8, plain 2.3
-- sizes of neglected effects
HF twist mean minus bulk HF: -448.8 meV
missing plasmon zero-point energy, order of magnitude only: 210.4 meV
thermal energy at 300 K: 0.53 meV
second-order ion-lattice shift at k=0, twelve shortest G vectors only, core radius 1.7 bohr: -68 meV
no test failed
```
